# Convention dependence of stress in charged cells

A periodic cell that holds a charged defect has an energy that depends on where the zero of the potential is placed. If that zero is tied to a cell average, it moves when the volume changes, so the pressure depends on the convention as well. This section derives the change of energy, stress and relaxation volume between two conventions. It then constructs the volumes that are the same in both. The example is the silicon vacancy, treated with two model codes A and B that differ in their core potentials.

## Premises and conventions

The cell has $N$ lattice sites, volume $\Omega$ and $M$ atoms of one kind. For a vacancy $M=N-1$. The charge is $qe$ with $e>0$, so $q$ electrons have been removed, or $|q|$ added if $q<0$. A uniform background of total charge $-qe$ makes the cell neutral. Potentials $v(\mathbf r)$ are potential energies of an electron. Pressure is positive in compression, and stress is positive in tension.

The two codes are model codes, defined by five premises.

1. **Zero of the potential.** Each code fixes the constant in its own local potential by
$$\int_\Omega v_A\,d^3r=0,\qquad \int_\Omega v_B\,d^3r=0 .$$
2. **Rigid cores.** Outside non-overlapping core spheres, $v_B-v_A$ is a constant $C$. Inside the sphere around each atom it is $C+u(r)$, where $u$ is spherical and does not depend on volume, atomic positions or $q$.
3. **Equivalent electrons.** The nonlocal or augmentation terms compensate $u$ for the electrons. Measured from the potential outside the cores, the electron levels of the two codes coincide.
4. **Equivalent neutral cells.** For $q=0$ and equal composition, the energies differ by a constant independent of volume and atomic positions.
5. **Janak's theorem.** In each code, the derivative of the total energy with respect to an occupation number is the corresponding level, given on that code's own zero.

## The shift of the levels

Let
$$s=\int u(r)\,d^3r ,$$
an energy times a volume that belongs to one atom. Subtracting the two conditions of premise 1 and using premise 2 gives
$$0=\int_\Omega (v_B-v_A)\,d^3r=C\,\Omega+M s .$$
Hence $C=-\Delta$ with
$$\Delta=\frac{M s}{\Omega}. \tag{1}$$
By premise 3 the levels follow the potential outside the cores:
$$\varepsilon_B=\varepsilon_A-\Delta . \tag{2}$$
The quantity $\Delta$ is proportional to the density of atoms. At a fixed volume per site $v_0=\Omega/N$ it equals $(M/N)\,s/v_0$. For a vacancy this tends to $s/v_0$ as the cell grows, and not to zero.

## The shift of the energy

Keep the volume and the atomic positions fixed, and remove charge continuously. If $\varepsilon(q')$ is the level being emptied at charge $q'$, premise 5 gives in each code
$$E(q)=E(0)-\int_0^q \varepsilon(q')\,dq' .$$
For negative $q$ the same formula describes the filling of levels. Equation (2) holds at each $q'$ with the same $\Delta$, since $s$ does not depend on charge. Therefore
$$E_B(q)-E_A(q)=\big[E_B(0)-E_A(0)\big]+q\Delta . \tag{3}$$
By premise 4 the bracket is a constant. The charged cell is shifted by $q\Delta$, and this shift depends on volume through equation (1).

The shift does not depend on the atomic positions. At a given cell shape and volume the two codes therefore give the same forces and the same relaxed positions. What changes is the derivative with respect to the cell.

## A model core and a check by electrostatics

The constant $s$ can be worked out for a simple core. Let code A represent an ion of charge $Ze$ by a uniformly charged ball of radius $a_A$, and code B by one of radius $a_B>a_A$. With $k=e^2/(4\pi\varepsilon_0)$, an electron in the field of a ball of radius $a$ has the potential energy
$$v_a(r)=\begin{cases}-Zk\,\dfrac{3a^2-r^2}{2a^3}, & r<a,\\ -\dfrac{Zk}{r}, & r\ge a .\end{cases}$$
The difference from a point charge vanishes for $r\ge a$, and its integral is
$$\int\!\Big(v_a+\frac{Zk}{r}\Big)d^3r
=4\pi Zk\int_0^a\!\Big(r-\frac{3r^2}{2a}+\frac{r^4}{2a^3}\Big)dr .$$
The three terms give $a^2/2$, $-a^2/2$ and $a^2/10$, so the result is $4\pi Zk\,a^2/10=Ze^2a^2/(10\varepsilon_0)$. Taking the difference of the two balls,
$$s=\frac{Ze^2}{10\,\varepsilon_0}\,\big(a_B^2-a_A^2\big). \tag{4}$$
This is positive: the wider ball has the shallower well. To restore a zero average, code B lowers the potential outside the cores.

The energy shift in equation (3) can now be found without reference to levels. Electrons, ions and background together are neutral, so a constant added to the potential drops out of their total electrostatic energy. Consider what changes when each ball of radius $a_A$ is replaced by one of radius $a_B$.

- The self-energy of each ball changes by a constant independent of volume.
- The interaction between different ions does not change, because non-overlapping spherical charges act on each other as point charges.
- The electrons do not notice the change, by premise 3.
- The background does notice it, because it fills the cores too.

The change in the electrostatic potential of one ion is $-u/e$, and the background has charge density $-qe/\Omega$. The interaction energy of the background with $M$ ions thus changes by
$$M\Big(-\frac{qe}{\Omega}\Big)\int\Big(-\frac{u}{e}\Big)d^3r=\frac{qMs}{\Omega}=q\Delta ,$$
in agreement with equation (3). In this model the convention dependence is the interaction of the uniform background with the interior of the cores.

## Stress and pressure

Apply a small homogeneous strain $\epsilon_{ij}$ to the cell while the cores stay rigid. To first order the volume becomes $\Omega(1+\operatorname{tr}\epsilon)$, and $\Delta$ becomes $\Delta(1-\operatorname{tr}\epsilon)$. With $\sigma_{ij}=\Omega^{-1}\,\partial E/\partial\epsilon_{ij}$, equation (3) gives
$$\sigma^B_{ij}-\sigma^A_{ij}=-\frac{q\Delta}{\Omega}\,\delta_{ij}. \tag{5}$$
The shift is isotropic. The shear stresses and the differences between normal stresses are the same in both codes.

The pressure is $P=-\tfrac13\operatorname{tr}\sigma$, so
$$P_B-P_A=\frac{q\Delta}{\Omega}=\frac{qMs}{\Omega^2}. \tag{6}$$
The same result follows from $P=-\partial E/\partial\Omega$, since $-\partial(qMs/\Omega)/\partial\Omega=qMs/\Omega^2$. The volume dependence of $\Delta$ is essential here: a shift of the zero by an amount independent of volume would change the energy of the charged cell but not its pressure.

## Relaxation volume

Let $\Omega_0=Nv_0$ be the volume at which the perfect crystal has zero pressure, and let $K$ be its bulk modulus. By premise 4 both quantities are the same in the two codes. If the defect cell has pressure $P$ at $\Omega_0$, linear elasticity gives the pressure at a neighbouring volume as $P-K(\Omega-\Omega_0)/\Omega_0$. The relaxation volume is defined as the change of volume that brings this expression to zero:
$$V_{\rm rel}=\frac{\Omega_0 P}{K}. \tag{7}$$
Inserting equation (6) at $\Omega=\Omega_0$,
$$V_{\rm rel}^B-V_{\rm rel}^A=\frac{q\Delta}{K}=\frac{M}{N}\,\frac{q s}{v_0K}. \tag{8}$$
The pressure shift falls as the cell grows, but it acts on a volume that grows in proportion to $N$. For the vacancy the product tends to the finite value $qs/(v_0K)$.

The limit does not depend on having linearised the pressure shift. Take a cell with $P_A=-Ky/\Omega_0$, where $y=\Omega-\Omega_0$, and let $qs>0$. Zero pressure in code B requires
$$y=\frac{qMs}{K\Omega_0}\,\frac{1}{(1+y/\Omega_0)^2}.$$
The solution with $y\ge0$ is bounded by $qMs/(K\Omega_0)$, which stays finite for $N\to\infty$. Hence $y/\Omega_0\to0$, and $y\to qs/(v_0K)$.

This behaviour differs from that of the monopole image energy. For a fixed cell shape and a permittivity taken as independent of volume, that energy has the form $-Bq^2\Omega^{-1/3}$ with constant $B$. Its pressure is $-\tfrac13Bq^2\Omega^{-4/3}$, and by equation (7) its contribution to the relaxation volume is
$$-\frac{Bq^2}{3K}\,\Omega_0^{-1/3},$$
which vanishes for large cells. Extrapolation in cell size removes this contribution, but it leaves the difference in equation (8).

## Volumes that do not depend on the convention

**Including the reservoir.** A charged defect forms by exchanging electrons with a reservoir. Let $\varepsilon_v$ be the valence-band edge, placed on the zero of the defect cell by aligning the potentials outside the cores. Let $E_F$ be the Fermi level measured from $\varepsilon_v$, held fixed as the volume changes. The charge-dependent formation energy contains
$$G=E(q)+q(\varepsilon_v+E_F).$$
In going from A to B, $E(q)$ gains $q\Delta$ apart from a constant, and $q\varepsilon_v$ loses $q\Delta$. The volume dependence of $G$ is therefore the same in both codes.

Define the band-edge deformation potential in the convention of the cell as
$$a_v=\Omega\,\frac{\partial\varepsilon_v}{\partial\Omega}.$$
Then $-\partial G/\partial\Omega=P-qa_v/\Omega$. Using this pressure in equation (7) gives
$$\widetilde V=V_{\rm rel}-\frac{q a_v}{K}. \tag{9}$$
The invariance can be verified term by term. Since $\varepsilon_v$ shifts by $-\Delta$ and $\Omega\,\partial\Delta/\partial\Omega=-\Delta$,
$$a_v^B=a_v^A+\Delta . \tag{10}$$
The term $-qa_v/K$ changes by $-q\Delta/K$, which cancels equation (8). The cancellation requires $V_{\rm rel}$ and $a_v$ to be taken in the same convention. Combining $V_{\rm rel}$ from one code with $a_v$ from the other leaves an error of magnitude $|q\Delta|/K$.

Equation (9) also has a simple reading. A hole at the valence-band edge contributes the energy $-\varepsilon_v$, hence the pressure $a_v/\Omega$ and the relaxation volume $a_v/K$. The invariant $\widetilde V$ is the volume of the charged defect minus that of $q$ such holes, which is a neutral combination.

If the Fermi level is instead held fixed relative to the conduction-band edge, $a_v$ is replaced by $a_c=\Omega\,\partial\varepsilon_c/\partial\Omega$. The new volume differs from $\widetilde V$ by $-q(a_c-a_v)/K$. Both deformation potentials shift by $\Delta$, so this difference is independent of the convention. The choice of reservoir must still be stated, because it enters the value.

**The role of alignment.** If $\varepsilon_v$ is taken from a perfect cell of the same volume without alignment, it shifts by $-Ns/\Omega$, while the vacancy energy shifts by $q(N-1)s/\Omega$. The sum keeps a remainder $-qs/\Omega$. Its contribution to the volume is $-qs/(\Omega_0K)$, which vanishes as $1/N$. Alignment removes it at finite size.

**Reactions between defects.** Let a reaction have coefficients $n_i$, counted positive for products and negative for reactants, with charges $q_i$. If all cells have the same $M$ and $\Omega_0$, its volume changes between the codes by
$$\frac{\Delta}{K}\sum_i n_iq_i ,$$
which is zero when charge is conserved. For example, the volume change of
$$V_{\rm Si}^{2+}+V_{\rm Si}^{2-}\rightarrow 2V_{\rm Si}^{0}$$
is the same in A and B. If the cells contain different numbers of atoms $M_i=N+m_i$, the remainder is
$$\frac{s}{Nv_0K}\sum_i n_iq_im_i ,$$
which vanishes as $1/N$.

## Numerical illustration: the doubly positive silicon vacancy

For a cubic crystal under the strain $\epsilon_{ij}=\eta\,\delta_{ij}$, the elastic energy density is $\tfrac32(C_{11}+2C_{12})\eta^2$. Equating it to $\tfrac12K(3\eta)^2$ gives
$$K=\frac{C_{11}+2C_{12}}{3}.$$
The compiled values for silicon, $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa (listed by Oses 2018, temperature not stated), yield $K=$ 97.84 GPa.

The remaining inputs are assumed parameters of the model: an ionic charge number $Z=$ 4, ball radii $a_A=$ 0.6 Å and $a_B=$ 0.9 Å, and a volume per site $v_0=$ 20 Å$^3$. In the diamond structure half the nearest-neighbour distance is $\tfrac{\sqrt3}{4}v_0^{1/3}$, here 1.18 Å, so the balls do not overlap at the ideal sites.

Equation (4) gives $s=$ 32.6 eV Å$^3$. For $V_{\rm Si}^{2+}$, with $q=$ 2 and $M=N-1$, equations (1), (6) and (8) give the following shifts from code A to code B.

| Sites $N$ | $\Delta$ (eV) | $P_B-P_A$ (GPa) | $V_{\rm rel}^B-V_{\rm rel}^A$ (Å$^3$) |
|---|---|---|---|
| 64 | 1.60 | 0.401 | 5.25 |
| 216 | 1.62 | 0.120 | 5.31 |
| 512 | 1.63 | 0.0509 | 5.32 |

The pressure shift decreases with cell size, while the volume shift approaches $qs/(v_0K)=$ 5.33 Å$^3$. For $V_{\rm Si}^{2-}$ the pressure and volume shifts have the opposite sign.

To see the effect on a reported volume, take the cell with 216 sites. Assume that code A gives a residual pressure of −0.1 GPa and a valence-edge deformation potential $a_v^A=$ 1 eV. Equations (6), (7), (9) and (10) then give:

| Quantity | Code A | Code B |
|---|---|---|
| $P$ (GPa) | −0.1 | 0.0202 |
| $V_{\rm rel}$ (Å$^3$) | −4.42 | 0.894 |
| $a_v$ (eV) | 1 | 2.62 |
| $\widetilde V$ (Å$^3$) | −7.69 | −7.69 |

In this model, code A reports a contraction and code B an expansion for the same defect with the same relaxed positions at fixed volume. Once the reservoir is included in each code's own convention, the two volumes agree.